# Why hafnium dioxide on silicon must be tested against silicide formation

Take one formula unit of HfO$_2$ and three atoms of silicon, and ask whether they react. Suppose first that the hafnium can end up only as the element:

$$\mathrm{HfO_2+3\,Si\;\rightarrow\;Hf+SiO_2+2\,Si},\qquad \Delta G=+2.4\ \mathrm{eV}.$$

The two silicon atoms on the right are spectators. The reaction is uphill, so the contact appears stable. Now let the spectators take part, and suppose that they bind hafnium in a disilicide with

$$\mathrm{Hf+2\,Si\;\rightarrow\;HfSi_2},\qquad \Delta G=-2.6\ \mathrm{eV}.$$

Adding the two reactions cancels elemental Hf and the spectator silicon:

$$\mathrm{HfO_2+3\,Si\;\rightarrow\;HfSi_2+SiO_2},\qquad \Delta G=2.4-2.6=-0.2\ \mathrm{eV}.$$

The contact is unstable, although the first reaction gave no sign of it. Nothing was wrong with the first energy. It answered a narrower question, namely whether silicon can free hafnium as a pure metal. Silicon here is both the reducing agent and a partner that binds the reduced metal.

The value $-2.6$ eV was chosen to make the point and is stronger than the value used below for HfSi$_2$. Whether real HfO$_2$ passes the silicide test is a question of numbers. That it must be put to the test follows from the argument.

## The model and its complete criterion

At fixed temperature and pressure, a closed system reaches equilibrium at the lowest Gibbs energy compatible with its numbers of Hf, Si and O atoms. Let $g(X)$ be the Gibbs energy of forming one formula unit of $X$ from the elements, so that $g(\mathrm{Hf})=g(\mathrm{Si})=0$. The phases are taken as bulk and stoichiometric, which leaves out interface energy, vacancies and hafnium dissolved in silicon. Both HfO$_2$ and Si are in excess. The candidate products are Hf, silicides Hf$_m$Si$_n$, SiO$_2$ and the silicate HfSiO$_4$. Gas is excluded for now.

Two energies describe the oxides. The reduction cost is that of $\mathrm{Si+HfO_2\rightarrow Hf+SiO_2}$:

$$R=g(\mathrm{SiO_2})-g(\mathrm{HfO_2}).$$

The silicate energy is that of $\mathrm{HfO_2+SiO_2\rightarrow HfSiO_4}$:

$$s=g(\mathrm{HfSiO_4})-g(\mathrm{HfO_2})-g(\mathrm{SiO_2}).$$

Consider any mixture of products. Let $A_j$ be the number of Hf atoms that end in the oxygen-free phase $j$, which may be Hf itself or a silicide, and let $A=\sum_j A_j$. Let $b$ and $c$ be the amounts of SiO$_2$ and HfSiO$_4$ formed. Conservation of hafnium requires that $A+c$ units of HfO$_2$ be consumed. These release $2(A+c)$ oxygen atoms, while the products hold $2b+4c$. Hence

$$2b+4c=2(A+c)\quad\Rightarrow\quad b+c=A.$$

Silicon is in excess and has $g=0$, so its balance adds no energy. Phase $j$ contains $A_j/m_j$ formula units, and the total change is

$$\Delta G=\sum_j A_j\frac{g_j}{m_j}+b\,g(\mathrm{SiO_2})+c\,g(\mathrm{HfSiO_4})-(A+c)\,g(\mathrm{HfO_2}).$$

Insert $g(\mathrm{HfSiO_4})=g(\mathrm{HfO_2})+g(\mathrm{SiO_2})+s$. The terms $\pm c\,g(\mathrm{HfO_2})$ cancel, and $b+c=A$ collects the silica terms:

$$\Delta G=A\,R+\sum_jA_j\frac{g_j}{m_j}+c\,s,\qquad 0\le c\le A.$$

For given $A$, the lowest value puts all the hafnium into the phase with the smallest $g_j/m_j$. It also takes $c=A$ if $s<0$, and $c=0$ otherwise. The contact is therefore stable against all the listed products when

$$M\equiv R+\min\!\left(0,\min_j\frac{g_j}{m_j}\right)+\min(0,s)\;\ge 0. \tag{1}$$

The zero in the first minimum is elemental hafnium. Both minima are zero or negative, so $M\le R$. A negative $R$ thus proves instability, while a positive $R$ does not prove stability: the reduction test is necessary but not sufficient.

Criterion (1) was compared with a direct numerical minimization of $G$ over the phase amounts, which was given the atom counts and energies but no reactions. In 300 random cases, $R$ lay between $-1$ and 3 eV, the energies of HfSi and HfSi$_2$ between $-3$ and 0.5 eV, and $s$ between $-0.5$ and 0.3 eV. The two verdicts agreed in every case. The reduction test was passed in 223 cases, of which 147 were unstable. These counts reflect the chosen ranges and are not a statistic of real oxides.

An omitted phase can lower the minimum but cannot raise it. For given energies, a verdict of instability therefore survives any extension of the list, whereas a verdict of stability holds for the list that was examined.

## Which silicide decides

Criterion (1) contains the silicide energy per hafnium atom, because each HfO$_2$ that is reduced supplies one hafnium atom and silicon is free. Energy per atom of compound is the wrong measure.

The phase $J$ with the lowest $g/m$ is the most silicon-rich stable silicide, barring ties. To see this, compare $J$ with a mixture of other phases of the same overall composition. Per hafnium atom, the energy of the mixture is a weighted average of the other values of $g/m$, since added silicon contributes zero. That average is higher than the value for $J$, so $J$ is stable. A silicide with more silicon per hafnium than $J$ has a higher $g/m$, and it can lower its energy by splitting into $J$ and silicon. It is therefore not stable. If no silicide has negative $g/m$, the same argument applies with $J$ equal to hafnium itself.

So the deciding phase is the one that can coexist with silicon. I take round values in the rough regime of HfO$_2$ on silicon: $R=2.4$ eV, $g(\mathrm{HfSi})=-1.5$ eV, $g(\mathrm{HfSi_2})=-2.0$ eV and $s=-0.1$ eV. Per atom of compound, HfSi is the more strongly bound, with $-0.75$ eV against $-0.67$ eV. Per hafnium atom the order is reversed, and the reaction costs are

$$\mathrm{HfO_2+2\,Si\rightarrow HfSi+SiO_2}:\quad 2.4-1.5=0.9\ \mathrm{eV},$$

$$\mathrm{HfO_2+3\,Si\rightarrow HfSi_2+SiO_2}:\quad 2.4-2.0=0.4\ \mathrm{eV}.$$

If the silica is taken up by further HfO$_2$, the cost falls again:

$$\mathrm{2\,HfO_2+3\,Si\rightarrow HfSi_2+HfSiO_4}:\quad 0.4-0.1=0.3\ \mathrm{eV}.$$

This last value is $M$. The closed contact is stable in the model, but its margin is one eighth of what the reduction test suggests. With $R$ and $s$ held fixed, stability would be lost once $g(\mathrm{HfSi_2})$ fell below $-2.3$ eV. The opening example, at $-2.6$ eV, lies beyond that point.

## The same result as an activity

The reduction test can be read as a wrong assumption about the chemical potential of hafnium. Add one hafnium atom to silicon that already coexists with HfSi$_2$. It takes two silicon atoms and forms one more unit of disilicide, so $G$ changes by $g(\mathrm{HfSi_2})$. Relative to the pure metal,

$$\mu_{\mathrm{Hf}}=g(\mathrm{HfSi_2})=-2.0\ \mathrm{eV}.$$

The activity is defined by $\mu_{\mathrm{Hf}}=kT\ln a_{\mathrm{Hf}}$. At 1200 K, $kT=0.1034$ eV, and

$$a_{\mathrm{Hf}}=\exp\!\left(-\frac{2.0}{0.1034}\right)\approx4\times10^{-9}.$$

The cost of the silicide reaction is $R+kT\ln a_{\mathrm{Hf}}$. Setting $a_{\mathrm{Hf}}=1$ restores the reduction test. That choice describes hafnium metal as the product, but hafnium metal in contact with excess silicon is itself out of equilibrium when a silicide has negative formation energy.

## What the margin means for oxygen

A small margin also narrows the range of oxygen potentials in which HfO$_2$ and silicon can coexist. Connect the contact to an oxygen reservoir with $\mu_{\mathrm{O_2}}=kT\ln(p_{\mathrm{O_2}}/p_0)$, where $p_0=1$ bar, and still exclude SiO gas. Too little oxygen drives

$$\mathrm{HfO_2+2\,Si\rightarrow HfSi_2+O_2},\qquad \Delta G=g(\mathrm{HfSi_2})+\mu_{\mathrm{O_2}}-g(\mathrm{HfO_2}).$$

Too much oxygen drives

$$\mathrm{HfO_2+Si+O_2\rightarrow HfSiO_4},\qquad \Delta G=g(\mathrm{SiO_2})+s-\mu_{\mathrm{O_2}}.$$

Neither reaction is downhill when

$$g(\mathrm{HfO_2})-g(\mathrm{HfSi_2})\;\le\;\mu_{\mathrm{O_2}}\;\le\;g(\mathrm{SiO_2})+s.$$

The width of this window is $R+g(\mathrm{HfSi_2})+s=M$. For silica I use $g(\mathrm{SiO_2})=-9.4\ \mathrm{eV}+(1.8\ \mathrm{meV/K})\,T$, where the second term represents mainly the entropy lost by the oxygen gas. At 1200 K this gives $-7.24$ eV, and $g(\mathrm{HfO_2})=-7.24-2.40=-9.64$ eV. The edges lie at

$$-9.64+2.00=-7.64\ \mathrm{eV}\quad\text{and}\quad -7.24-0.10=-7.34\ \mathrm{eV}.$$

The ratio of the oxygen pressures at the edges is $\exp(M/kT)$, or

$$\frac{0.30}{0.1034\times\ln 10}\approx1.3\ \text{decades}.$$

If hafnium metal and silica were the only products considered, the same calculation with 2.40 eV would give about 10 decades. The upper edge corresponds to roughly $10^{-31}$ bar. Such a number is a measure of oxygen potential, not a pressure that a gauge could read. It shows that, as long as SiO gas is held back, any practical oxygen pressure lies far on the oxidizing side, where silicon tends to form silicate or silica. Silicide is the danger under strongly reducing conditions.

## When silicon monoxide can leave

The closed contact has a positive margin, yet it can decompose if the oxygen leaves as SiO gas. With the silicide as product,

$$\mathrm{HfO_2+4\,Si\rightarrow HfSi_2+2\,SiO(g)}.$$

Treat SiO as an ideal gas at partial pressure $p$. Each molecule adds $kT\ln(p/p_0)$ to its standard energy, so

$$\Delta G=g(\mathrm{HfSi_2})+2g(\mathrm{SiO})-g(\mathrm{HfO_2})+2kT\ln\frac{p}{p_0}.$$

The model value $g(\mathrm{SiO})=-1.1\ \mathrm{eV}-(0.8\ \mathrm{meV/K})\,T$ equals $-2.06$ eV at 1200 K. The standard part is then

$$-2.00-4.12+9.64=3.52\ \mathrm{eV}.$$

Setting $\Delta G=0$ and using $p_0=750$ Torr gives the threshold

$$p_{\mathrm{th}}=750\,\exp\!\left(-\frac{3.52}{2\times0.1034}\right)\approx3\times10^{-5}\ \mathrm{Torr}.$$

Below this SiO pressure the reaction runs downhill. If elemental hafnium were the product, the term $-2.00$ eV would be absent, the standard energy would be 5.52 eV, and the threshold would be about $2\times10^{-9}$ Torr. At an SiO pressure of $10^{-6}$ Torr and 1200 K, the two tests therefore give opposite verdicts. The one that includes the silicide is right within the model, because it includes the lower-energy product.

The onset temperature at fixed pressure shows the same difference. Write the standard part as $\Delta H-T\Delta S$. With $g(\mathrm{HfO_2})=-11.8\ \mathrm{eV}+(1.8\ \mathrm{meV/K})\,T$,

$$\Delta H=-2.0-2.2+11.8=7.6\ \mathrm{eV},\qquad \Delta S=2(0.8)+1.8=3.4\ \mathrm{meV/K}.$$

The condition $\Delta H-T\Delta S+2kT\ln(p/p_0)=0$ gives

$$T_{\mathrm{on}}=\frac{\Delta H}{\Delta S-2k\ln(p/p_0)}.$$

At $p=10^{-6}$ Torr, the logarithm is $-20.4$ and the denominator is 6.92 meV/K. The onset is about 1100 K with HfSi$_2$ as product. With elemental hafnium, $\Delta H$ rises to 9.6 eV and the onset to about 1390 K. An anneal planned from the reduction reaction alone would thus appear safe over nearly 300 K in which the model permits decomposition.

## How far the numbers can be trusted

The small margin makes effects important that the reduction cost would hide. An entropy change of 0.1 meV/K in the solid-solid reaction amounts to 0.12 eV at 1200 K. A change of interface energy of 1 J/m$^2$, spread over a film 3 nm thick with 0.035 nm$^3$ per HfO$_2$ unit, amounts to 0.07 eV per unit. For the error of the formation energies I take 0.2 eV, which is on the optimistic side: tabulated formation enthalpies of HfO$_2$ alone range from about $-1145$ to $-1118$ kJ/mol, a spread of 0.28 eV. The value $R=2.4$ eV belongs to the first; the second gives $R\approx2.1$ eV and a margin $M$ near zero. If all three act in the same direction, they add to 0.39 eV.

This is 16% of the reduction cost, so the verdict on elemental hafnium is secure. It is about 1.3 times the full silicide margin of 0.3 eV. The silicate reaction also consumes two HfO$_2$ units, which doubles its interface term and strengthens the conclusion: these rough data do not settle the sign of the closed reaction. A firm verdict needs formation energies of the silicide, the silicate and both oxides whose combined error is well below 0.3 eV, together with the solid entropies and, for a film this thin, the interface energies.

The vacuum result is less sensitive, since 0.39 eV is small beside 7.6 eV. Weakening the silicide by that amount raises the onset by about 57 K, which is much less than the difference between the two tests. Oxygen vacancies are a further open point. Take a rough formation energy of 6.5 eV for a neutral vacancy, measured from O$_2$ gas. If this energy refers to molecules at 0 K, the thermal free energy of O$_2$ gas at 1200 K and 1 bar lowers the cost by about 1.4 eV per oxygen atom, and the oxygen potential at the reducing edge of the window lowers it by $7.64/2=3.8$ eV. About 1.3 eV remains, so neutral vacancies are rare in this estimate, which leaves out changes in the vibrations of the solid. Electron transfer to silicon may gain another 1.5 eV near the interface. The cost is then about $-0.2$ eV, which is zero within the error of such rough inputs, and charged vacancies need not be rare there until their charge builds up an opposing field. The model does not describe this. The vacancy fraction and vacancy energy shift printed in the output leave out the oxygen entropy and should not be relied on.

In real transistor gate stacks, HfO$_2$ films a few nanometres thick are used on silicon, usually with a thin silica-like or silicate layer between them. Thin films heated in vacuum can turn into silicide, at temperatures that I recall as roughly 1200 K. The model's 1100 K is of that order, but it is an equilibrium limit at a chosen SiO pressure, not a predicted rate. It moves strongly with that choice, from about 890 K at $10^{-10}$ Torr to about 1240 K at $10^{-4}$ Torr, so the closeness of the two numbers is not a test of the model. The assumption most clearly broken is that SiO at the interface has the pressure of the chamber. If it escapes slowly, its local pressure is higher: at $3\times10^{-5}$ Torr, thirty times the chosen value, the model's onset is already 1200 K. An intermediate silica layer can delay the reaction while it separates the silicon from the HfO$_2$, but the protection is temporary if SiO escapes. Silica is then itself consumed by $\mathrm{Si+SiO_2\rightarrow2\,SiO(g)}$, which in the model runs downhill above about 1040 K at $10^{-6}$ Torr. A cap that holds SiO back returns the contact to the closed case, where the margin $M$ decides.

The numerical output below lists the main values used here.

## Computed results

```
MODEL INPUTS (round, rough)
temperature                       1200 K
kT                                0.1034 eV
reduction cost R                  2.40 eV
g(HfSi), per formula              -1.50 eV
g(HfSi2), per formula             -2.00 eV
g(HfSi) per atom                  -0.750 eV
g(HfSi2) per atom                 -0.667 eV
silicate energy s                 -0.10 eV
g(SiO2): H, S                     -9.4 eV, 1.8 meV/K
g(SiO2) at T                      -7.24 eV
g(HfO2) at T                      -9.64 eV
g(SiO): H, S                      -1.1 eV, 0.8 meV/K
g(SiO) at T, standard pressure    -2.06 eV
standard pressure                 750.1 Torr
CLOSED INTERFACE
margin, HfSi + SiO2               0.90 eV
margin, HfSi2 + SiO2              0.40 eV
margin, HfSi2 + HfSiO4            0.30 eV
Hf chemical potential with Si     -2.00 eV
Hf activity with Si               4.0e-09
critical g(HfSi2), silica only    -2.400 eV
critical g(HfSi2), with silicate  -2.300 eV
random cases compared             300
  pass reduction test             223
  of these, unstable              147
random silicide hulls tested      60
COUNTEREXAMPLE, start 2 HfO2 + 10 Si
g(HfSi2) assumed                  -2.60 eV
total energy change               -0.40 eV
  final amount of Si              4.00
  final amount of SiO2            2.00
  final amount of HfSi2           2.00
OXYGEN WINDOW (per O2)
lower, upper edge                 -7.64, -7.34 eV
log10(p/bar), lower, upper        -32.09, -30.83
width, all phases                 1.26 decades
width, reduction test only        10.08 decades
OPEN INTERFACE, SiO ESCAPES
SiO threshold, HfSi2 product      3.0e-05 Torr
SiO threshold, Hf product         1.9e-09 Torr
chosen SiO pressure               1e-06 Torr
onset, HfSi2 product              1098 K
onset, Hf product                 1387 K
NEGLECTED EFFECTS (rough sizes)
solid entropy, 0.1 meV/K          0.12 eV
interface, 1 J/m2, 3 nm film      0.07 eV
volume per HfO2 unit              0.035 nm3
formation-energy error            0.20 eV
sum of these three                0.39 eV
sum / full silicide margin        1.31
sum / reduction cost              0.16
vacancy energy, charge gain       6.5, 1.5 eV
O vacancy fraction, lower edge    1.1e-05
vacancy energy shift per HfO2     2.3e-06 eV
onset shift from the sum          57 K
```
